\section{Moment sum rules for the rotational broadening of vibrational bands}

The second and fourth frequency moments of a vibrational band are derived here for linear molecules that rotate classically in a liquid. The second moment depends on temperature and moment of inertia; the fourth also contains the mean-square intermolecular torque.

\subsection{Premises and conventions}

\begin{enumerate}
\item Each molecule is a rigid linear rotor with axis $\mathbf u$, $|\mathbf u|=1$, and moment of inertia $I$. The motion is classical. The liquid is isotropic and in canonical equilibrium at temperature $T$, and its potential energy $V$ depends on positions and orientations but not on velocities.
\item The observed vibration of molecule $j$ is $q_j(t)=b_j\cos(\omega_v t+\varphi_j)$. The frequency $\omega_v$ is common to all molecules. The phases $\varphi_j$ are uniformly distributed, mutually independent, and independent of the amplitudes $b_j$. Phases and amplitudes are independent of the rotational motion.
\item The vibration modulates the dipole moment of a molecule by $\mu'\mathbf u\,q$ and its polarisability by $[a'\mathbf 1+\gamma'(\mathbf u\mathbf u-\tfrac13\mathbf 1)]\,q$, with constant $\mu'$, $a'$ and $\gamma'$. The infrared (IR) result requires $\mu'\neq0$ and the Raman result $\gamma'\neq0$.
\item Spectra are divided by their frequency-dependent prefactors, so that they are Fourier transforms of the correlation functions of the dipole or polarisability. The bands at $+\omega_v$ and $-\omega_v$ do not overlap, and the moments used below are finite.
\end{enumerate}

The symbol $\omega$ denotes the angular frequency measured from the shifted origin $\omega_v$. Angle brackets are equilibrium averages, dots are time derivatives, and $\mathsf A:\mathsf B=\sum_{ij}A_{ij}B_{ij}$.

\subsection{From the spectrum to a reorientational correlation function}

Averaging over the independent phases gives
\begin{equation}
\langle q_j(0)q_k(t)\rangle=\delta_{jk}\,\tfrac12\langle b^2\rangle\cos\omega_v t .
\end{equation}
Terms with $j\neq k$ therefore vanish. The cosine places one copy of the single-molecule rotational spectrum at $+\omega_v$ and one at $-\omega_v$. The shape of either copy follows from the orientation of one molecule.

For depolarised Raman scattering, let the incident field lie along $z$ and the analysed scattered field along $x$. The relevant tensor component is $\gamma'u_xu_z q$, since the part proportional to $\mathbf 1$ has no $xz$ component. Let $\gamma$ be the angle between $\mathbf u(0)$ and $\mathbf u(t)$, and write
\begin{equation}
\mathbf u(t)=\cos\gamma\,\mathbf u(0)+\sin\gamma\,\mathbf e,
\qquad \mathbf e\perp\mathbf u(0),\quad |\mathbf e|=1 .
\end{equation}
By isotropy, $\mathbf e$ is uniformly distributed in azimuth about $\mathbf u(0)$. Hence its azimuthal average is zero and that of $\mathbf e\mathbf e$ is $\frac12[\mathbf 1-\mathbf u(0)\mathbf u(0)]$. At fixed $\mathbf u(0)$ and $\gamma$,
\begin{equation}
\overline{u_x(t)u_z(t)}
=\left(\cos^2\gamma-\tfrac12\sin^2\gamma\right)u_x(0)u_z(0)
=P_2(\cos\gamma)\,u_x(0)u_z(0),
\end{equation}
where $P_2(x)=(3x^2-1)/2$. The remaining average over the direction of $\mathbf u(0)$ uses $\langle u_x^2u_z^2\rangle=1/15$, so
\begin{equation}
\langle u_x(0)u_z(0)u_x(t)u_z(t)\rangle
=\tfrac1{15}\langle P_2(\mathbf u(0)\cdot\mathbf u(t))\rangle .
\end{equation}
For the IR band the same azimuthal average gives $\overline{u_z(t)}=\cos\gamma\,u_z(0)$, and $\langle u_z^2\rangle=1/3$. The normalised correlation functions are thus
\begin{equation}
C_1(t)=\langle\mathbf u(0)\cdot\mathbf u(t)\rangle,\qquad
C_2(t)=\langle P_2(\mathbf u(0)\cdot\mathbf u(t))\rangle ,
\end{equation}
with index 1 for IR and 2 for depolarised Raman.

\subsection{Moments as equilibrium averages}

Let $S_l(\omega)$ be the band with unit area, so that
\begin{equation}
C_l(t)=\int_{-\infty}^{\infty}S_l(\omega)e^{i\omega t}\,d\omega,\qquad
M_n^{(l)}=\int_{-\infty}^{\infty}\omega^nS_l(\omega)\,d\omega .
\end{equation}
Differentiation at $t=0$ gives
\begin{equation}
M_2^{(l)}=-\ddot C_l(0),\qquad
M_4^{(l)}=\left.\frac{d^4C_l}{dt^4}\right|_{t=0}.
\label{eq:deriv}
\end{equation}

Both correlation functions have the form $\langle A(0)A(t)\rangle$, summed over components. For $l=1$ the components are those of $\mathbf u$. For $l=2$ define
\begin{equation}
\mathsf Q=\mathbf u\mathbf u-\tfrac13\mathbf 1 .
\end{equation}
Then $\mathsf Q(0):\mathsf Q(t)=(\mathbf u(0)\cdot\mathbf u(t))^2-\frac13=\frac23P_2$, and
\begin{equation}
C_2(t)=\tfrac32\langle\mathsf Q(0):\mathsf Q(t)\rangle .
\end{equation}

Equilibrium averages do not depend on the origin of time. Therefore
\begin{align}
\frac{d}{dt}\langle A(0)A(t)\rangle
&=\langle A(0)\dot A(t)\rangle=\langle A(-t)\dot A(0)\rangle,\\
\frac{d^2}{dt^2}\langle A(0)A(t)\rangle
&=-\langle\dot A(-t)\dot A(0)\rangle=-\langle\dot A(0)\dot A(t)\rangle .
\end{align}
Applying the second line again, with $\dot A$ in place of $A$, gives $\langle\ddot A(0)\ddot A(t)\rangle$ for the fourth derivative. Equation~\eqref{eq:deriv} becomes
\begin{align}
M_2^{(1)}&=\langle\dot{\mathbf u}^2\rangle, &
M_4^{(1)}&=\langle\ddot{\mathbf u}^2\rangle,\\
M_2^{(2)}&=\tfrac32\langle\dot{\mathsf Q}:\dot{\mathsf Q}\rangle, &
M_4^{(2)}&=\tfrac32\langle\ddot{\mathsf Q}:\ddot{\mathsf Q}\rangle .
\end{align}

\subsection{Equation of motion of the axis}

Let $\mathbf w$ be the angular velocity, with $\mathbf w\perp\mathbf u$, and let $\mathbf N$ be the torque on the molecule. Turning a linear molecule about its own axis leaves $V$ unchanged, so $\mathbf N\cdot\mathbf u=0$. The equations of motion are
\begin{equation}
\dot{\mathbf u}=\mathbf w\times\mathbf u,\qquad I\dot{\mathbf w}=\mathbf N .
\end{equation}
Differentiating the first and using $\mathbf w\times(\mathbf w\times\mathbf u)=-w^2\mathbf u$ gives
\begin{equation}
\ddot{\mathbf u}=-w^2\mathbf u+\mathbf a,\qquad
\mathbf a=\frac{\mathbf N\times\mathbf u}{I},\qquad
\mathbf a\cdot\mathbf u=0,\qquad a^2=\frac{N^2}{I^2}.
\end{equation}
Since $\mathbf w\perp\mathbf u$ and $\mathbf a\perp\mathbf u$,
\begin{equation}
\dot{\mathbf u}^2=w^2,\qquad
\ddot{\mathbf u}^2=w^4+\frac{N^2}{I^2}.
\label{eq:irpoint}
\end{equation}

For the Raman tensor,
\begin{align}
\dot{\mathsf Q}&=\dot{\mathbf u}\mathbf u+\mathbf u\dot{\mathbf u},\\
\ddot{\mathsf Q}&=\ddot{\mathbf u}\mathbf u+2\dot{\mathbf u}\dot{\mathbf u}+\mathbf u\ddot{\mathbf u}
=-2w^2\mathbf u\mathbf u+2\dot{\mathbf u}\dot{\mathbf u}
+(\mathbf a\mathbf u+\mathbf u\mathbf a).
\end{align}
The first tensor has squared norm $2w^2$. In the second, the three terms have squared norms $4w^4$, $4w^4$ and $2a^2$. Their mutual contractions vanish because each contains a factor $\mathbf u\cdot\dot{\mathbf u}$ or $\mathbf u\cdot\mathbf a$. Hence
\begin{equation}
\tfrac32\dot{\mathsf Q}:\dot{\mathsf Q}=3w^2,\qquad
\tfrac32\ddot{\mathsf Q}:\ddot{\mathsf Q}=12w^4+\frac{3N^2}{I^2}.
\label{eq:rampoint}
\end{equation}
No term mixes angular velocity and torque.

\subsection{Thermal averages and the sum rules}

In polar angles the rotational kinetic energy is $\frac12I(w_1^2+w_2^2)$, with $w_1=\dot\theta$ and $w_2=\dot\phi\sin\theta$. The canonical momenta are $p_\theta=Iw_1$ and $p_\phi=I\sin\theta\,w_2$, so
\begin{equation}
d\theta\,d\phi\,dp_\theta\,dp_\phi
=I^2\sin\theta\,d\theta\,d\phi\,dw_1\,dw_2 .
\end{equation}
The Boltzmann factor is a product of a velocity factor and $e^{-V/k_BT}$. The distribution of $w_1$ and $w_2$ is therefore Gaussian and independent of $V$. With $w^2=w_1^2+w_2^2$,
\begin{equation}
\langle w^{2m}\rangle=
\frac{\int_0^\infty w^{2m+1}e^{-Iw^2/2k_BT}\,dw}
{\int_0^\infty w\,e^{-Iw^2/2k_BT}\,dw}
=m!\left(\frac{2k_BT}{I}\right)^m .
\end{equation}
In particular, $\langle w^2\rangle=2k_BT/I$ and $\langle w^4\rangle=8(k_BT/I)^2$. Averaging Eqs.~\eqref{eq:irpoint} and \eqref{eq:rampoint} gives the Gordon sum rules. For the IR band,
\begin{equation}
M_2^{(1)}=\frac{2k_BT}{I},\qquad
M_4^{(1)}=8\left(\frac{k_BT}{I}\right)^2+\frac{\langle N^2\rangle}{I^2},
\end{equation}
and for the depolarised Raman band,
\begin{equation}
M_2^{(2)}=\frac{6k_BT}{I},\qquad
M_4^{(2)}=96\left(\frac{k_BT}{I}\right)^2+\frac{3\langle N^2\rangle}{I^2}.
\label{eq:raman}
\end{equation}
At fixed $T$ and $I$, intermolecular forces can redistribute intensity within the band but leave $M_2$ unchanged. They raise $M_4$ in proportion to the mean-square torque.

The free rotor provides a check. For $\mathbf N=0$ the axis turns uniformly in a plane, $\mathbf u(0)\cdot\mathbf u(t)=\cos wt$, and
\begin{equation}
P_2(\cos wt)=\tfrac14+\tfrac34\cos2wt .
\end{equation}
Its fourth derivative at $t=0$ is $12w^4$, whose thermal average is the first term of $M_4^{(2)}$.

Eliminating $I$ from Eq.~\eqref{eq:raman} yields
\begin{equation}
\frac{\langle N^2\rangle}{(k_BT)^2}
=12\,\frac{M_4^{(2)}}{\bigl(M_2^{(2)}\bigr)^2}-32 .
\label{eq:torque}
\end{equation}
Since the left side cannot be negative, the premises require $M_4^{(2)}\ge\frac83\bigl(M_2^{(2)}\bigr)^2$.

\subsection{Illustration: depolarised Raman band of a model of liquid O$_2$}

Consider a model of liquid O$_2$ at 90 K that satisfies the premises. Each molecule consists of two atoms of mass $m=$ 15.995 amu at an assumed separation $r=$ 1.2 \AA. Its moment of inertia about the centre of mass is $I=mr^2/2=$ 11.5 amu\,\AA$^2$.

Moments in wavenumber units are $\widetilde M_n=M_n/(2\pi c)^n$, where $c$ is the speed of light. The second-moment rule gives
\[
\widetilde M_2=\frac{6k_BT}{I(2\pi c)^2},
\]
which equals 1100 cm$^{-2}$. The root-mean-square width is its square root, 33.1 cm$^{-1}$.

Without torques the fourth moment would be 3.22 × 10⁶ cm$^{-4}$. Let the fourth moment of the band be 4.0 × 10⁶ cm$^{-4}$, a made-up reading. The excess over the free-rotor value determines the torque:
\[
\langle N^2\rangle=\frac{I^2}{3}
\left[(2\pi c)^4\widetilde M_4-96\left(\frac{k_BT}{I}\right)^2\right].
\]
The root-mean-square torque is 3.46 × 10⁻²¹ N\,m, or 2.79 $k_BT$ per radian. Equation~\eqref{eq:torque} gives the same value.

The subtraction also fixes how an error in the reading propagates. At fixed $T$ and $I$, a change of one per cent in $\widetilde M_4$ changes $\langle N^2\rangle$ by 5.12 per cent, because the free-rotor term stays constant while the whole change falls on the torque term.